# Brooks-Herring mobility and the limits of its T^(3/2)/N scaling: a numerical check

```python
"""Brooks-Herring mobility of nondegenerate carriers scattered by screened ions.

Result under test (SI units):
  mu = 128 sqrt(2 pi) eps^2 (kT)^(3/2) / (Z^2 e^3 sqrt(m) N G(b)),  Z = 1 here
  G(b) = ln(1+b) - b/(1+b),  b = 24 m eps (kT)^2 / (hbar^2 e^2 n)
m: band mass; eps: permittivity; N: ion density; n: carrier density.
G is frozen at energy 3 kT in this form; the unfrozen average is computed too.
L is the screening length, x = energy/kT, and b1 = b/3 is the value at x = 1.
The example uses rough values in the regime of lightly implanted n-type GaAs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import digamma, polygamma, gamma, spherical_jn, spherical_yn

e, hbar, kB = const.e, const.hbar, const.k
mass_ratio, eps_ratio = 0.07, 13.0
m, eps = mass_ratio * const.m_e, eps_ratio * const.epsilon_0
T0, N0 = 77.0, 1e22                      # K, m^-3
A = e**2 / (4 * np.pi * eps)             # Coulomb strength, J m


def G(b):
    b = np.asarray(b, dtype=float)
    series = b**2 * (0.5 - 2 * b / 3 + 0.75 * b**2)
    return np.where(b < 1e-3, series, np.log1p(b) - b / (1 + b))


def gauss(lower, upper, count):
    nodes, weights = np.polynomial.legendre.leggauss(count)
    half = (upper - lower) / 2
    return lower + half * (nodes + 1), half * weights


s_grid, s_weight = gauss(0.0, 6.5, 200)  # s = sqrt(x)
x_grid, x_weight = s_grid**2, 2 * s_grid * s_weight


def screening_length(T, n):
    return np.sqrt(eps * kB * T / (e**2 * n))


def b_unit(T, n):
    return 8 * m * eps * (kB * T)**2 / (hbar**2 * e**2 * n)


def prefactor(T, N):
    return (128 * np.sqrt(2 * np.pi) * eps**2 * (kB * T)**1.5
            / (e**3 * np.sqrt(m) * N))


def energy_factor(b1):
    return np.sum(x_weight * x_grid**3 * np.exp(-x_grid) / G(b1 * x_grid)) / 6


def mobility_peak(T, n, N):
    return prefactor(T, N) / G(3 * b_unit(T, n))


def mobility_full(T, n, N):
    return prefactor(T, N) * energy_factor(b_unit(T, n))


def mobility_definition(T, n, N):
    """Angle integral of the Born rate, then velocity integral of the current."""
    theta, wt = gauss(0.0, np.pi, 300)
    v = np.sqrt(2 * kB * T / m) * s_grid
    k = m * v / hbar
    q2 = (2 * k[:, None] * np.sin(theta / 2))**2
    potential_q = e**2 / eps / (q2 + screening_length(T, n)**-2)
    amplitude = m * potential_q / (2 * np.pi * hbar**2)
    sigma = 2 * np.pi * np.sum(
        wt * np.sin(theta) * (1 - np.cos(theta)) * amplitude**2, axis=1)
    tau = 1 / (N * v * sigma)
    maxwell = 4 / np.sqrt(np.pi) * s_grid**2 * np.exp(-s_grid**2)
    return e / (3 * kB * T) * np.sum(s_weight * maxwell * v**2 * tau)


def log_slope(function, point, step=1e-3):
    up, down = function(point * np.exp(step)), function(point * np.exp(-step))
    return np.log(up / down) / (2 * step)


# Fourier transform of the screened potential, lengths in units of L
for q in (0.5, 2.0, 6.0):
    integral = quad(lambda r: np.exp(-r) * np.sin(q * r), 0, 45, limit=300)[0]
    assert abs(4 * np.pi * integral / q / (4 * np.pi / (q**2 + 1)) - 1) < 1e-7

# Random ion positions: interference vanishes on average
rng = np.random.default_rng(4)
positions = rng.random((4000, 200, 3))
phases = 2 * np.pi * positions @ np.array([3.0, 1.0, 2.0])
structure = np.mean(np.abs(np.exp(1j * phases).sum(axis=1))**2) / 200
assert abs(structure - 1) < 0.08         # five standard errors

# Full-sphere collision integral acting on cos(theta), for a tilted velocity
K_test, tilt = 3.0, 0.7
c_out, c_weight = gauss(-1.0, 1.0, 300)
phi = 2 * np.pi * np.arange(300) / 300
cos_scatter = (np.cos(tilt) * c_out[:, None]
               + np.sin(tilt) * np.sqrt(1 - c_out[:, None]**2) * np.cos(phi))
kernel = 1 / (2 * K_test**2 * (1 - cos_scatter) + 1)**2
loss = np.sum(c_weight[:, None] * kernel * (np.cos(tilt) - c_out[:, None]))
loss *= 2 * np.pi / 300 / np.cos(tilt)
loss_formula = 2 * np.pi * G(4 * K_test**2) / (4 * K_test**4)
assert abs(loss / loss_formula - 1) < 1e-6


def sigma_born(K, g):
    """Transport cross-section / L^2; K = kL, g = 2 m A L / hbar^2."""
    return np.pi * g**2 * G(4 * K**2) / (2 * K**4)


def sigma_waves(K, g, h=0.01, lmax=80, rmax=16.0):
    """Same quantity from phase shifts; g > 0 attracts, g < 0 repels."""
    K = np.asarray(K, dtype=float)[:, None]
    ell = np.arange(lmax + 1)[None, :]
    last = int(round(rmax / h))

    def numerov_t(i, l):
        r = i * h
        return h**2 / 12 * (l * (l + 1) / r**2 - g * np.exp(-r) / r - K**2)

    def origin_series(r, l):
        c1 = -g / (2 * l + 2)
        c2 = (-g * (c1 - 1) - K**2) / (2 * (2 * l + 3))
        c3 = (-g * (c2 - c1 + 0.5) - K**2 * c1) / (3 * (2 * l + 4))
        c4 = (-g * (c3 - c2 + c1 / 2 - 1 / 6) - K**2 * c2) / (4 * (2 * l + 5))
        return 1 + r * (c1 + r * (c2 + r * (c3 + r * c4)))

    ratio = np.ones((len(K), lmax + 1))
    for i in range(1, last + 1):
        active = min(i - 1, lmax + 1)
        if active:
            t = numerov_t(i, ell[:, :active])
            ratio[:, :active] = (2 + 10 * t) / (1 - t) - 1 / ratio[:, :active]
        if i <= lmax + 1:                # wave l starts at grid point l + 1
            l = i - 1
            start = ((i + 1) / i)**(l + 1)
            start = start * origin_series((i + 1) * h, l) / origin_series(i * h, l)
            start = start * (1 - numerov_t(i + 1, l)) / (1 - numerov_t(i, l))
            ratio[:, l] = start[:, 0]
    u_ratio = ratio * (1 - numerov_t(last, ell)) / (1 - numerov_t(last + 1, ell))
    z1, z2 = K * last * h, K * (last + 1) * h
    j1, j2 = z1 * spherical_jn(ell, z1), z2 * spherical_jn(ell, z2)
    y1, y2 = z1 * spherical_yn(ell, z1), z2 * spherical_yn(ell, z2)
    delta = np.arctan((u_ratio * j1 - j2) / (u_ratio * y1 - y2))
    terms = (ell[:, :-1] + 1) * np.sin(delta[:, :-1] - delta[:, 1:])**2
    return 4 * np.pi / K[:, 0]**2 * terms.sum(axis=1)


# Weak coupling: phase shifts must reproduce the Born result with its prefactor
K_weak = np.array([1.0, 2.5, 5.0])
weak = (sigma_waves(K_weak, 0.02) + sigma_waves(K_weak, -0.02)) / 2
assert np.all(np.abs(weak / sigma_born(K_weak, 0.02) - 1) < 2e-3)

# Example mobility: definition against reduced formula, then frozen G
L0, b1 = screening_length(T0, N0), b_unit(T0, N0)
b_peak = 3 * b1
mu_full, mu_peak = mobility_full(T0, N0, N0), mobility_peak(T0, N0, N0)
assert abs(mobility_definition(T0, N0, N0) / mu_full - 1) < 1e-6
assert abs(mu_peak / mu_full - 1) < 0.05  # size of the frozen-G approximation

# Local exponents from the definition, and their exact sum rule
slope_T = log_slope(lambda T: mobility_definition(T, N0, N0), T0)
slope_N = log_slope(lambda N: mobility_definition(T0, N, N), N0)
assert abs(slope_T + 2 * slope_N + 0.5) < 1e-5


def log_correction(b):
    return b**2 / ((1 + b)**2 * G(b))


peak_T = log_slope(lambda T: mobility_peak(T, N0, N0), T0)
peak_N = log_slope(lambda N: mobility_peak(T0, N, N), N0)
assert abs(peak_T - (1.5 - 2 * log_correction(b_peak))) < 1e-5
assert abs(peak_N - (-1 + log_correction(b_peak))) < 1e-5
assert abs(peak_T - slope_T) < 0.08

# Large-b expansion of full/frozen mobility and logarithmic exponent approach
b_large = 1e8
G_large = float(G(3 * b_large))
mean_y = digamma(4) - np.log(3)
mean_y2 = polygamma(1, 4) + mean_y**2
ratio_large = energy_factor(b_large) * G_large
assert abs(ratio_large - (1 - mean_y / G_large + mean_y2 / G_large**2)) < 3e-5
assert abs(-log_slope(energy_factor, b_large) * G_large - 1) < 0.02
b_for_14 = np.exp(brentq(lambda y: 2 * log_correction(np.exp(y)) - 0.1, 1, 40))

# Phase-shift mobility at the example's full coupling
s_wave, w_wave = gauss(0.1, 4.5, 40)
K_wave = np.sqrt(b1) / 2 * s_wave
coupling = 2 * m * A * L0 / hbar**2
wave_weight = w_wave * s_wave**3 * np.exp(-s_wave**2)
born_sum = np.sum(wave_weight / sigma_born(K_wave, coupling))


def born_ratio(g, h=0.01):
    return np.sum(wave_weight / sigma_waves(K_wave, g, h)) / born_sum


attractive, repulsive = born_ratio(coupling), born_ratio(-coupling)
assert abs(born_ratio(coupling, 0.02) / attractive - 1) < 3e-3


# Fermi statistics in both screening and transport average
def band_density(T):
    return 2 * (m * kB * T / (2 * np.pi * hbar**2))**1.5


def mobility_fermi(T, n, N):
    def occupation(eta):
        return 1 / (1 + np.exp(x_grid - eta))

    def excess(eta):
        integral = np.sum(x_weight * np.sqrt(x_grid) * occupation(eta))
        return np.log(2 / np.sqrt(np.pi) * integral * band_density(T) / n)

    f = occupation(brentq(excess, -30, 10))
    thermal = f * (1 - f)
    root = x_weight * np.sqrt(x_grid)
    screening_ratio = np.sum(root * thermal) / np.sum(root * f)
    b_values = b_unit(T, n) * x_grid / screening_ratio
    top = np.sum(x_weight * x_grid**3 * thermal / G(b_values))
    bottom = np.sum(x_weight * x_grid**1.5 * thermal)
    return prefactor(T, N) * gamma(2.5) / 6 * top / bottom


assert abs(mobility_fermi(T0, 1e18, 1e18) / mobility_full(T0, 1e18, 1e18) - 1) < 1e-4
fermi_ratio = mobility_fermi(T0, N0, N0) / mu_full


# Lowest carrier level at one ion; lengths in L, energy in hbar^2/(2 m L^2)
def lowest_level(g, screened):
    h = 0.01
    r = h * np.arange(1, 3000)
    decay = np.exp(-r) if screened else np.ones_like(r)
    return eigh_tridiagonal(2 / h**2 - g * decay / r,
                            -np.ones(len(r) - 1) / h**2,
                            select='i', select_range=(0, 0))[0][0]


assert abs(lowest_level(coupling, False) / (-coupling**2 / 4) - 1) < 2e-3
binding = max(0.0, -lowest_level(coupling, True)) * hbar**2 / (2 * m * L0**2)
mass_action = band_density(T0) / 2 * np.exp(-binding / (kB * T0))
free_density = (-mass_action + np.sqrt(mass_action**2 + 4 * mass_action * N0)) / 2
neutral_fraction = 1 - free_density / N0

# Momentum-conserving electron-electron collisions: rate model and its limits
transport_weight = x_weight * x_grid**1.5 * np.exp(-x_grid) / gamma(2.5)
ion_rate = G(b1 * x_grid) / x_grid**1.5
upper = np.sum(transport_weight / ion_rate)
mean_rate = np.sum(transport_weight * ion_rate)
lower = 1 / mean_rate


def mixed_response(rate):
    partial = np.sum(transport_weight / (ion_rate + rate))
    return partial / (1 - rate * partial)


responses = [mixed_response(c * mean_rate) for c in (0, 0.1, 1, 10, 100, 1000)]
assert np.all(np.diff(responses) < 0)
assert abs(responses[0] / upper - 1) < 1e-10
assert abs(responses[-1] / lower - 1) < 0.01
assert np.all(np.array(responses) > lower * (1 - 1e-6))
constant_G_upper = np.sum(transport_weight * x_grid**1.5)
constant_G_lower = 1 / np.sum(transport_weight / x_grid**1.5)
assert abs(constant_G_lower / constant_G_upper - 3 * np.pi / 32) < 1e-6

# Other neglected effects; lattice mobilities and gap are rough inputs
lattice_77, lattice_300, gap_eV = 20.0, 0.8, 1.5  # m^2/Vs, m^2/Vs, eV
mu_300 = mobility_full(300.0, N0, N0)
total_77 = 1 / (1 / mu_full + 1 / lattice_77)
total_300 = 1 / (1 / mu_300 + 1 / lattice_300)
v_peak = np.sqrt(6 * kB * T0 / m)
k_peak = m * v_peak / hbar
sigma_peak = np.pi * A**2 * G(b_peak) / (2 * (3 * kB * T0)**2)
tau_peak = 1 / (N0 * v_peak * sigma_peak)
v_thermal = np.sqrt(3 * kB * T0 / m)
field_limit = 0.1 * v_thermal / mu_full
cm2 = 1e4

print(f"Band mass: {mass_ratio:.2f} electron masses")
print(f"Relative permittivity: {eps_ratio:.1f}")
print(f"Temperature: {T0:.0f} K")
print(f"Ion and carrier density: {N0/1e6:.1e} cm^-3")
print(f"Thermal energy kT: {kB*T0/e*1e3:.3f} meV")
print(f"Screening length L: {L0*1e9:.2f} nm")
print(f"Peak energy 3kT: {3*kB*T0/e*1e3:.2f} meV")
print(f"Wave number at 3kT: {k_peak*1e-9:.4f} nm^-1")
print(f"b at 3kT: {b_peak:.2f} (no unit)")
print(f"G at 3kT: {float(G(b_peak)):.4f} (no unit)")
print(f"Transport cross-section at 3kT: {sigma_peak*1e18:.1f} nm^2")
print(f"Relaxation time at 3kT: {tau_peak*1e12:.3f} ps")
print(f"Transport mean free path at 3kT: {v_peak*tau_peak*1e9:.1f} nm")
print(f"Prefactor mobility (G=1): {prefactor(T0,N0)*cm2:.0f} cm2/Vs")
print(f"Brooks-Herring mobility: {mu_peak*cm2:.0f} cm2/Vs")
print(f"Full Born average mobility: {mu_full*cm2:.0f} cm2/Vs")
print(f"Frozen/full mobility: {mu_peak/mu_full:.4f} (ratio)")
print(f"Temperature exponent, frozen G: {peak_T:.4f} (no unit)")
print(f"Density exponent, frozen G: {peak_N:.4f} (no unit)")
print(f"Temperature exponent, full: {slope_T:.4f} (no unit)")
print(f"Density exponent, full: {slope_N:.4f} (no unit)")
print(f"b needed for T exponent 1.4: {b_for_14:.2e} (no unit)")
for T in (77.0, 150.0, 300.0):
    print(f"T={T:.0f} K: G={float(G(3*b_unit(T,N0))):.3f}, "
          f"mu={mobility_full(T,N0,N0)*cm2:.0f} cm2/Vs")
for N in (1e20, 1e21, 1e22):
    print(f"N={N/1e6:.0e} cm^-3: G={float(G(3*b_unit(T0,N))):.3f}, "
          f"mu={mobility_full(T0,N,N)*cm2:.0f} cm2/Vs")
print(f"Born parameter mA/(hbar^2 k): {m*A/(hbar**2*k_peak):.3f} (no unit)")
print(f"Phase-shift/Born mobility, attractive: {attractive:.3f} (ratio)")
print(f"Phase-shift/Born mobility, repulsive: {repulsive:.3f} (ratio)")
print(f"Density/band density: {N0/band_density(T0):.3f} (ratio)")
print(f"Fermi/Maxwell mobility: {fermi_ratio:.3f} (ratio)")
print(f"Screened binding energy: {binding/e*1e3:.3f} meV")
print(f"Neutral fraction, simple estimate: {100*neutral_fraction:.1f} %")
print(f"Strong e-e collision limit/full: {lower/upper:.3f} (ratio)")
print(f"Model e-e rate equal to mean ion rate: {responses[2]/upper:.3f} (ratio)")
print(f"Rough lattice mobility at 77 K: {lattice_77*cm2:.0e} cm2/Vs")
print(f"Rough combined mobility at 77 K: {total_77*cm2:.1e} cm2/Vs")
print(f"Rough lattice mobility at 300 K: {lattice_300*cm2:.0e} cm2/Vs")
print(f"Rough combined mobility at 300 K: {total_300*cm2:.1e} cm2/Vs")
print(f"Rough band gap: {gap_eV:.1f} eV")
print(f"Nonparabolicity scale 3kT/gap: {300*kB*T0/(e*gap_eV):.2f} %")
print(f"Field for drift = 0.1 thermal speed: {field_limit/100:.1f} V/cm")
print(f"Mean ion spacing N^(-1/3): {N0**(-1/3)*1e9:.1f} nm")
print(f"Carriers in screening sphere: {4*np.pi/3*N0*L0**3:.3f} (number)")
print(f"Potential/kT at r=L: {A*np.exp(-1)/(L0*kB*T0):.3f} (ratio)")
print("ALL CHECKS PASSED")
```

Output:

```
Band mass: 0.07 electron masses
Relative permittivity: 13.0
Temperature: 77 K
Ion and carrier density: 1.0e+16 cm^-3
Thermal energy kT: 6.635 meV
Screening length L: 21.83 nm
Peak energy 3kT: 19.91 meV
Wave number at 3kT: 0.1912 nm^-1
b at 3kT: 69.74 (no unit)
G at 3kT: 3.2731 (no unit)
Transport cross-section at 3kT: 159.2 nm^2
Relaxation time at 3kT: 1.986 ps
Transport mean free path at 3kT: 628.2 nm
Prefactor mobility (G=1): 141880 cm2/Vs
Brooks-Herring mobility: 43347 cm2/Vs
Full Born average mobility: 42466 cm2/Vs
Frozen/full mobility: 1.0207 (ratio)
Temperature exponent, frozen G: 0.9061 (no unit)
Density exponent, frozen G: -0.7031 (no unit)
Temperature exponent, full: 0.9036 (no unit)
Density exponent, full: -0.7018 (no unit)
b needed for T exponent 1.4: 1.32e+09 (no unit)
T=77 K: G=3.273, mu=42466 cm2/Vs
T=150 K: G=4.586, mu=82450 cm2/Vs
T=300 K: G=5.967, mu=179614 cm2/Vs
N=1e+14 cm^-3: G=7.850, mu=1780047 cm2/Vs
N=1e+15 cm^-3: G=5.550, mu=250915 cm2/Vs
N=1e+16 cm^-3: G=3.273, mu=42466 cm2/Vs
Born parameter mA/(hbar^2 k): 0.532 (no unit)
Phase-shift/Born mobility, attractive: 0.963 (ratio)
Phase-shift/Born mobility, repulsive: 1.353 (ratio)
Density/band density: 0.165 (ratio)
Fermi/Maxwell mobility: 1.015 (ratio)
Screened binding energy: 1.939 meV
Neutral fraction, simple estimate: 25.0 %
Strong e-e collision limit/full: 0.534 (ratio)
Model e-e rate equal to mean ion rate: 0.731 (ratio)
Rough lattice mobility at 77 K: 2e+05 cm2/Vs
Rough combined mobility at 77 K: 3.5e+04 cm2/Vs
Rough lattice mobility at 300 K: 8e+03 cm2/Vs
Rough combined mobility at 300 K: 7.7e+03 cm2/Vs
Rough band gap: 1.5 eV
Nonparabolicity scale 3kT/gap: 1.33 %
Field for drift = 0.1 thermal speed: 52.7 V/cm
Mean ion spacing N^(-1/3): 46.4 nm
Carriers in screening sphere: 0.436 (number)
Potential/kT at r=L: 0.281 (ratio)
ALL CHECKS PASSED
```
